## From Ramsey's sum to local operators and one energy

**Q.** I distrust the Karplus-Pople formula. It replaces an infinite sum over excited states by a few populations, one radial integral and one energy, and I have never seen clearly what is thrown away. Start from the Hamiltonian. What quantity is being computed, and with what signs?

**A.** The units are Gaussian, the electron has charge $-e$ with $e>0$, the nuclei are fixed, the treatment is nonrelativistic, and the ground state $|0\rangle$ is a nondegenerate closed-shell singlet. Nucleus $A$ at $\mathbf R_A$ carries a magnetic moment $\boldsymbol\mu$ and the molecule sits in a uniform field $\mathbf B$. The terms of the energy bilinear in $\boldsymbol\mu$ and $\mathbf B$ are written $-\boldsymbol\mu\cdot\mathbf B+\sum_{\alpha\beta}\mu_\alpha\sigma_{\alpha\beta}B_\beta$, so the nucleus feels the field $(1-\sigma)\mathbf B$ and the electrons contribute

$$\sigma_{\alpha\beta}=\frac{\partial^2E_{\rm el}}{\partial\mu_\alpha\,\partial B_\beta}\bigg|_{\boldsymbol\mu=\mathbf B=0}.$$

Positive $\sigma$ means shielding. The vector potential is $\mathbf A=\mathbf A_O+\mathbf A_\mu$ with

$$\mathbf A_O=\tfrac12\,\mathbf B\times\mathbf r_O,\qquad \mathbf A_\mu=\frac{\boldsymbol\mu\times\mathbf r_A}{r_A^3},$$

where $\mathbf r_O=\mathbf r-\mathbf O$ is measured from an arbitrary gauge origin and $\mathbf r_A=\mathbf r-\mathbf R_A$. Each electron has kinetic energy $(\mathbf p+e\mathbf A/c)^2/2m$. Both potentials are divergence free, so $\mathbf p\cdot\mathbf A=\mathbf A\cdot\mathbf p$ and the square is $p^2/2m+(e/mc)\mathbf A\cdot\mathbf p+(e^2/2mc^2)A^2$. The cyclic rule for the triple product gives $(\mathbf B\times\mathbf r_O)\cdot\mathbf p=\mathbf B\cdot(\mathbf r_O\times\mathbf p)$ and the same for $\boldsymbol\mu$. The terms that matter are therefore

$$H_B=\frac{e}{2mc}\,\mathbf B\cdot\mathbf L_O,\qquad H_\mu=\frac{e}{mc}\,\boldsymbol\mu\cdot\mathbf M,\qquad H_{B\mu}=\frac{e^2}{mc^2}\sum_k\mathbf A_O(\mathbf r_k)\cdot\mathbf A_\mu(\mathbf r_k),$$

with $\mathbf L_O=\sum_k\mathbf r_{kO}\times\mathbf p_k$ and $\mathbf M=\sum_k\mathbf l_{kA}/r_{kA}^3$, $\mathbf l_A=\mathbf r_A\times\mathbf p$. The spin Zeeman term is proportional to the total spin, which annihilates a singlet, so it gives nothing at this order. That statement needs the absence of spin-orbit coupling, which restricts everything below to light atoms.

**Q.** Then Ramsey's two terms should follow at once. I want the factors.

**A.** $H_{B\mu}$ is already bilinear and enters in first order. The identity $(\mathbf B\times\mathbf r_O)\cdot(\boldsymbol\mu\times\mathbf r_A)=(\mathbf B\cdot\boldsymbol\mu)(\mathbf r_O\cdot\mathbf r_A)-(\mathbf B\cdot\mathbf r_A)(\mathbf r_O\cdot\boldsymbol\mu)$ gives the tensor, and one third of its trace contains $\tfrac13(3-1)=\tfrac23$ times $\mathbf r_O\cdot\mathbf r_A$. With the factor $\tfrac12$ from $\mathbf A_O$,

$$\sigma^d_{\rm iso}=\frac{e^2}{3mc^2}\Big\langle0\Big|\sum_k\frac{\mathbf r_{kO}\cdot\mathbf r_{kA}}{r_{kA}^3}\Big|0\Big\rangle .$$

$H_B+H_\mu$ enters in second order, $E^{(2)}=-\sum_{n\ne0}|\langle n|H_B+H_\mu|0\rangle|^2/(E_n-E_0)$. The squared modulus has two cross terms that are complex conjugates of each other, and the product of the prefactors is $(e/2mc)(e/mc)$:

$$\sigma^p_{\alpha\beta}=-\frac{e^2}{2m^2c^2}\sum_{n\neq0}\frac{\langle0|M_\alpha|n\rangle\langle n|L_{O\beta}|0\rangle+\text{c.c.}}{E_n-E_0}.$$

The sum includes the continuum. Moving the origin from $\mathbf O$ to $\mathbf O'$ adds the constant vector $\mathbf a=\tfrac12\mathbf B\times(\mathbf O-\mathbf O')$ to $\mathbf A$. Multiplying the wavefunction by $\exp[-ie\,\mathbf a\cdot\sum_k\mathbf r_k/\hbar c]$ removes it again, because $\mathbf p$ acting on this phase gives $-e\mathbf a/c$. The exact energy, and with it $\sigma^d+\sigma^p$, is independent of $\mathbf O$. The two terms separately are in general not: $\sigma^d_{\rm iso}$ changes with $\mathbf O$ unless $\langle\sum_k\mathbf r_{kA}/r_{kA}^3\rangle$ vanishes. This matters later, when we ask which paramagnetic term the final formula represents.

**Q.** The states $|n\rangle$ are exact many-electron states. You do not have them.

**A.** This is approximation A1. The ground state is taken as one closed-shell determinant of real orbitals, $i,j$ occupied and $a,b$ empty, and the excited states as single configurations built from the same orbitals. A one-electron operator $\hat o=\sum_{pq}o_{pq}\sum_s a^\dagger_{ps}a_{qs}$ moves one electron, so it connects the determinant only to single excitations. For each pair $i,a$ the singlet is

$$|i\to a\rangle=\tfrac1{\sqrt2}\big(a^\dagger_{a\uparrow}a_{i\uparrow}+a^\dagger_{a\downarrow}a_{i\downarrow}\big)|0\rangle .$$

Each of the two determinants has the matrix element $\langle a|o|i\rangle$ with the ground state, so $\langle i\to a|\hat o|0\rangle=2\langle a|o|i\rangle/\sqrt2=\sqrt2\,\langle a|o|i\rangle$. The triplet has a minus sign between the two determinants and gives zero. Two such elements give a factor $2$. Since $\mathbf l=-i\hbar\,\mathbf r\times\nabla$, both one-electron elements between real orbitals are purely imaginary, their product is real, and adding the complex conjugate gives another factor $2$. With $M$ and $L$ now the one-electron operators,

$$\sigma^p_{\alpha\beta}=-\frac{2e^2}{m^2c^2}\sum_{i}\sum_a\frac{\langle i|M_\alpha|a\rangle\langle a|L_\beta|i\rangle}{\Delta E_{ia}} .$$

For a one-electron model Hamiltonian this is exact with $\Delta E_{ia}=\varepsilon_a-\varepsilon_i$, and the numerical check asserts it against the finite-field change of $\langle M\rangle$ in a random twelve-orbital model.

**Q.** For interacting electrons the orbital energy difference is not an excitation energy. What is $\Delta E_{ia}$?

**A.** There are three candidates. The second and third differ only by an exchange integral, while the first lies above both by roughly a Coulomb integral. Write $(pq|rs)=\iint\phi_p\phi_q(1)\,(e^2/r_{12})\,\phi_r\phi_s(2)$, $J=(ii|aa)$ and $K=(ia|ia)$.

The first is $\varepsilon_a-\varepsilon_i$. In Hartree-Fock theory $\varepsilon_a$ contains the repulsion from all $N$ electrons, including the one that the excitation removes from $i$.

The second corrects for that. Moving an up-spin electron from $i$ to $a$ costs $\varepsilon_a-\varepsilon_i$ minus the interaction $J-K$ between the same-spin pair that is not present in the excited determinant. The up-spin and down-spin determinants differ in two spin orbitals and are coupled by $(ai|ia)=K$. The singlet is their symmetric combination, with energy

$$\Delta E^{S}_{ia}=\varepsilon_a-\varepsilon_i-(J-K)+K=\varepsilon_a-\varepsilon_i-J+2K .$$

The third comes from letting the Hartree-Fock equations respond to the field. The perturbation $h^{(1)}=(e/2mc)\mathbf B\cdot\mathbf L$ is imaginary, so $\phi_j\to\phi_j+i\sum_bu_{jb}\phi_b$ with real $u$. The density $|\phi_j|^2$ has no first-order change, because $2\,\mathrm{Re}(iu\,\phi_j\phi_b)=0$, and the Coulomb operator is unchanged. The exchange operator $\hat K_j\psi(1)=\phi_j(1)\int\phi_j^*(2)\psi(2)\,e^2/r_{12}$ changes in both factors, with opposite signs because of the complex conjugate:

$$\langle a|\delta\hat K_j|i\rangle=i\sum_bu_{jb}\big[(ab|ji)-(aj|bi)\big].$$

The Fock operator contains $-\sum_j\hat K_j$, and the first-order equation projected on $\phi_a$ is $(\varepsilon_a-\varepsilon_i)\,iu_{ia}+\langle a|h^{(1)}+\delta F|i\rangle=0$, that is

$$\sum_{jb}\big[\delta_{ij}\delta_{ab}(\varepsilon_a-\varepsilon_i)-(ij|ab)+(ib|ja)\big]\,iu_{jb}=-\langle a|h^{(1)}|i\rangle .$$

The Hartree-Fock energy is stationary, so its derivative with respect to $\mu_\alpha$ is $(e/mc)\langle M_\alpha\rangle$, and the first-order change of $\langle M_\alpha\rangle$ is $2\sum_{ia}[iu_{ia}\langle i|M_\alpha|a\rangle+\text{c.c.}]=4\sum_{ia}iu_{ia}\langle i|M_\alpha|a\rangle$. If only the diagonal of the bracket is kept, the A1 expression returns, with prefactor $4\,(e/2mc)(e/mc)=2e^2/m^2c^2$ and

$$\Delta E^{C}_{ia}=\varepsilon_a-\varepsilon_i-J+K .$$

This is the denominator of coupled Hartree-Fock theory for an isolated excitation. It equals the cost $\varepsilon_a-\varepsilon_i-(J-K)$ of either single determinant above, midway between the singlet and the triplet $\varepsilon_a-\varepsilon_i-J$, but it arises here as a response denominator and is not the excitation energy of a spin eigenstate.

**Q.** You now need orbitals. In which basis?

**A.** Approximation A2: each first-row atom has one $2s$ and three $2p$ functions, with or without the $1s$ core, hydrogen has one $s$ function, the three $2p$ functions of an atom share one radial factor, and the local $x,y,z$ axes are parallel on all atoms. The basis is treated as orthonormal. A concrete way to do that is Löwdin's: the coefficients are taken as $c=S^{1/2}C$, which refer to the orthonormal functions $\sum_\nu\chi_\nu(S^{-1/2})_{\nu\mu}$, and these are then assigned the matrix elements of pure atomic functions. The charge and bond-order matrix is $P_{\mu\nu}=2\sum_ic_{\mu i}c_{\nu i}$. In an orthonormal basis $D=P/2=\sum_i|i\rangle\langle i|$ is a projector, and the empty orbitals span the rest of the finite space:

$$\sum_a|a\rangle\langle a|=1-D .$$

This completeness refers to the valence basis only. Rydberg orbitals, polarization functions and the continuum are absent, and atoms whose $d$ functions carry population are outside the model.

**Q.** Here is my main objection. $L_\beta$ is taken about one origin $\mathbf O$. About atom $B$ it is $\mathbf l_B+(\mathbf R_B-\mathbf O)\times\mathbf p$, and $\mathbf p$ has a large one-centre element between $2s$ and $2p$. No neglect of overlap removes it, and it grows without limit as I move $\mathbf O$.

**A.** With ordinary basis functions the objection is correct: the phase that undoes an origin shift cannot be represented in a minimal basis. The cure is to build the phase into the functions. The London orbital on atom $B$ is

$$\chi_\mu=\exp\!\big[-\tfrac{ie}{\hbar c}\mathbf A_O(\mathbf R_B)\cdot\mathbf r\big]\,\varphi_\mu .$$

Acting on the phase, $\mathbf p=-i\hbar\nabla$ brings down $(-i\hbar)(-ie/\hbar c)\mathbf A_O(\mathbf R_B)=-(e/c)\mathbf A_O(\mathbf R_B)$. Since $\mathbf A_O(\mathbf r)-\mathbf A_O(\mathbf R_B)=\tfrac12\mathbf B\times\mathbf r_B$,

$$\Big(\mathbf p+\frac ec\mathbf A_O\Big)\chi_\mu=e^{-ie\mathbf A_O(\mathbf R_B)\cdot\mathbf r/\hbar c}\Big(\mathbf p+\frac{e}{2c}\mathbf B\times\mathbf r_B\Big)\varphi_\mu ,$$

an identity that the check verifies symbolically. For two functions on the same atom the phases of bra and ket cancel in the overlap and in every matrix element of the one-electron Hamiltonian. The term linear in $\mathbf B$ in that block is then $(e/2mc)\mathbf B\cdot\langle\varphi_\mu|\mathbf l_B|\varphi_\nu\rangle$, whatever $\mathbf O$ is. For the one-electron Hamiltonian this part is exact. The exchange operator is nonlocal: with $\mu,\nu$ on $B$ and $\lambda,\sigma$ on another atom $C$, the integral over $\chi_\mu^*(1)\chi_\lambda(1)\chi_\sigma^*(2)\chi_\nu(2)$ keeps the phase $\exp[\tfrac{ie}{\hbar c}(\mathbf A_O(\mathbf R_B)-\mathbf A_O(\mathbf R_C))\cdot(\mathbf r_1-\mathbf r_2)]$. Approximation A3 drops all first-order field terms that involve different atoms, in the one-electron Hamiltonian, in the two-electron integrals and in the overlap, which leaves

$$\mathbf L\to\sum_B\mathbf l^B,$$

where $\mathbf l^B$ is the matrix of $\mathbf l_B$ within the functions on $B$ and zero elsewhere.

The same substitution changes the diamagnetic term. In a block on $B$ the operator $(e/mc)\mathbf A_\mu\cdot(\mathbf p+e\mathbf A_O/c)$ becomes $(e/mc)\mathbf A_\mu\cdot(\mathbf p+(e/2c)\mathbf B\times\mathbf r_B)$, so $\mathbf r_O$ in $\sigma^d$ is replaced by $\mathbf r_B$ for the electrons on $B$. The paramagnetic term we are approaching is the partner of this local diamagnetic term. It is defined differently from Ramsey's $\sigma^p$ with a common origin, although the two can agree in value, as they do in a free closed-shell atom.

**Q.** Two-centre Hamiltonian elements are what makes a bond. How can their field dependence be negligible?

**A.** Part of it can be discussed exactly. For a bra on $A$ and a ket on $B$ the phases combine to $\exp[\tfrac{ie}{2\hbar c}(\mathbf B\times(\mathbf R_A-\mathbf R_B))\cdot\mathbf r]$. Write $\mathbf r$ as the midpoint $\tfrac12(\mathbf R_A+\mathbf R_B)$ plus a remainder. At the midpoint, $(\mathbf B\times(\mathbf R_A-\mathbf R_B))\cdot\tfrac12(\mathbf R_A+\mathbf R_B)=\tfrac12\mathbf B\cdot[(\mathbf R_A-\mathbf R_B)\times(\mathbf R_A+\mathbf R_B)]=\mathbf B\cdot(\mathbf R_A\times\mathbf R_B)$, because the cross product expands to $2\,\mathbf R_A\times\mathbf R_B$. The whole block $H^{AB}$ acquires the factor $e^{i\theta_{AB}}$ with

$$\theta_{AB}=\frac{e}{2\hbar c}\,\mathbf B\cdot(\mathbf R_A\times\mathbf R_B).$$

Consider a one-electron model and draw a line between two atoms whenever $H^{AB}\ne0$. If the graph has no closed path, start at any atom with $\lambda=0$ and walk outward, setting $\lambda_A-\lambda_B=\theta_{AB}$ on each line; no atom is reached twice, so there is no contradiction. The diagonal unitary matrix $U$ with entries $e^{i\lambda_A}$ gives $(UHU^\dagger)^{AB}=e^{i\theta_{AB}}H^{AB}$, and it commutes with every operator that is block diagonal in the atoms, such as $\mathbf l^B$ and the one-centre moment operator introduced next. The eigenvalues with and without the phases are identical, and so is the shielding. Around a ring the differences $\lambda_A-\lambda_B$ sum to zero, whereas $\sum\theta_{AB}=(e/\hbar c)\mathbf B\cdot\mathbf S$, with $\mathbf S=\tfrac12\sum\mathbf R_A\times\mathbf R_B$ the vector area of the ring. Unless $\mathbf B\cdot\mathbf S=0$, no such $U$ removes the phases, and they can drive an interatomic current that A3 omits. In a ring of strictly localized two-centre bonds, with no coupling between the bonds on the atoms, they still leave the shielding unchanged.

The check asserts both cases in a random three-atom model, in atomic units with $\langle r^{-3}\rangle=1$. For the chain, $\sigma_{zz}/\alpha^2$ is $-3.1279$ with and without the phases, where $\alpha=e^2/\hbar c$. For the ring it moves from $-3.8862$ to $-4.1630$. The remainder of the phase, away from the midpoint, and the two-centre elements of $\mathbf l$ have no such argument behind them. They contain the overlap distribution $\varphi_\mu\varphi_\nu$ and are dropped together with the overlap.

**Q.** And the operator $\mathbf l_A/r_A^3$?

**A.** Approximation A4 keeps only its block on atom $A$. The reason is the weight $r_A^{-3}$: over a function on a neighbour at distance $R$ it is of order $R^{-3}$, while over a $2p$ function on $A$ it is $\langle r^{-3}\rangle_{2p}$, set by the much smaller orbital radius. On a neighbour $B$, $\mathbf l_A$ also contains $(\mathbf R_B-\mathbf R_A)\times\mathbf p$, so the $2s$-$2p$ elements of the full operator fall only as $R^{-2}$, but at bond distances they are still small compared with the $2p$ block on $A$. The blocks on other atoms describe the field at $A$ of currents on the neighbours, and they and the two-centre blocks are left out of the local term.

The block on $A$ is evaluated exactly. For a function $g(r)$ of the radius alone, $\partial_kg=x_kg'/r$, and $(\mathbf r\times\nabla)_\alpha g=\sum_{jk}\epsilon_{\alpha jk}x_jx_kg'/r=0$ by antisymmetry, so $\mathbf l$ annihilates $s$ functions. For $p_c=x_cg(r)$ the derivative on $g$ vanishes in the same way and the derivative on $x_c$ gives $\delta_{kc}$:

$$(\mathbf r\times\nabla)_\alpha\,x_cg=\sum_j\epsilon_{\alpha jc}\,x_jg,\qquad\langle p_b|l_\alpha|p_c\rangle=-i\hbar\,\epsilon_{\alpha bc}.$$

The factor $r^{-3}$ changes only the radial integral, and an $s$ bra against the resulting $p$ function vanishes on angular integration. With $\rho\equiv\langle r^{-3}\rangle_{2p}$ on atom $A$,

$$M_\alpha\to\rho\,l^A_\alpha .$$

The check confirms the angular rule symbolically and the $2p$ block of the true operator by three-dimensional quadrature.

**Q.** There remains the step I like least, one energy for all excitations.

**A.** Approximation A5. Define the real weights $w_{ia}=\langle i|l^A_\alpha|a\rangle\langle a|L_\beta|i\rangle/\hbar^2$ for a chosen tensor component. Taking a single energy outside the sum is exact if that energy is

$$\Delta E=\frac{\sum_{ia}w_{ia}}{\sum_{ia}w_{ia}/\Delta E_{ia}},$$

a weighted harmonic mean, provided that neither sum vanishes. For the isotropic value both sums also run over the three diagonal components. With this definition the final formula is an identity within A1 to A4 and predicts nothing, because computing $\Delta E$ requires the sum it replaces. It becomes a prediction only under the further supposition that $\Delta E$ is known from elsewhere or is constant along a series of molecules.

Three properties of this mean limit that supposition. First, if all weights are nonnegative, then $1/\Delta E$ is an ordinary average of the $1/\Delta E_{ia}$ and $\Delta E$ lies between the smallest and the largest. That holds on a diagonal component when $\mathbf L=\mathbf l^A$, since then $w_{ia}=|\langle a|l^A_\alpha|i\rangle|^2/\hbar^2$. In a molecule $w_{ia}$ also contains the cross products of $l^A$ with $l^B$, which have either sign, and the bound is not guaranteed. Second, the weights depend on the component, so the mean can differ between components unless symmetry makes them equivalent. Third, they depend on the nucleus $A$. In the random chain the check asserts negative weights and unequal means: the weights run from $-0.0170$ to $0.3835$, and the means for $xx$, $yy$, $zz$ are $1.254$, $2.368$ and $0.446$ in model units. In this case all three happen to lie inside the range $0.271$ to $7.038$ of the individual energies. The harmonic form also shows where the replacement is most fragile: one low-lying excitation with a large weight dominates the denominator, and if some $\Delta E_{ia}$ approaches zero the second-order treatment itself fails.

## The reduced expression

The results so far can be collected. The basis is orthonormal with parallel axes; $P_{\mu\nu}=2\sum_ic_{\mu i}c_{\nu i}$, $D=P/2$ projects on the occupied orbitals and $1-D$ on the empty ones. $P^{AB}_{ab}$ is the element between $p_a$ on $A$ and $p_b$ on $B$. The operators are $M_\alpha=\rho\,l^A_\alpha$ with $\rho=\langle r^{-3}\rangle_{2p}$ and $L_\beta=\sum_Bl^B_\beta$, with $\langle p_b|l_\alpha|p_c\rangle=-i\hbar\epsilon_{\alpha bc}$ on each atom and zero on $s$ functions. With one energy $\Delta E$,

$$\sigma^p_{\alpha\beta}=-\frac{2e^2}{m^2c^2\,\Delta E}\sum_{ia}\langle i|M_\alpha|a\rangle\langle a|L_\beta|i\rangle ,$$

and the candidates for a single excitation are $\varepsilon_a-\varepsilon_i$, $\Delta E^S=\varepsilon_a-\varepsilon_i-J+2K$ and $\Delta E^C=\varepsilon_a-\varepsilon_i-J+K$.

Approximations A1 to A5 have reduced Ramsey's paramagnetic sum to local angular-momentum operators, one radial integral and a single energy $\Delta E$. What remains is to carry out the orbital sum, which gives the charge and bond-order terms of the Karplus-Pople formula, and to test the result on F$_2$.
